# The Thompson-Lampard theorem for cross-capacitances of a four-electrode shell: test program

```python
"""
Thompson-Lampard theorem for a long conducting tube cut into four electrodes:
    exp(-pi*C1/eps0) + exp(-pi*C2/eps0) = 1
C1, C2: cross-capacitances per length of the two opposite electrode pairs,
counting only charge on the inner surface, all other electrodes grounded.
eps0: vacuum permittivity.  Inside the program, capacitances per length are
in units of eps0 and lengths are in mm; printed values carry their units.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import ellipk, ellipkm1
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu

PI = np.pi
PF_PER_M = epsilon_0 * 1e12          # converts units of eps0 to pF/m


def theorem_sum(c_first, c_second, k=1.0):
    return np.exp(-PI * c_first / k) + np.exp(-PI * c_second / k)


# ---- Half-plane: Poisson integral against angle and logarithm formulas ----
a, b, c, d = -1.3, -0.2, 0.9, 2.5
x0, y0 = 0.4, 0.7
phi_quad = quad(lambda s: y0 / (PI * ((x0 - s)**2 + y0**2)), a, b)[0]
phi_angle = (np.angle(x0 - b + 1j * y0) - np.angle(x0 - a + 1j * y0)) / PI
assert abs(phi_quad - phi_angle) < 1e-10


def wall_kernel(s, x):
    """Minus the induced charge density at x per unit potential at s."""
    return 1 / (PI * (x - s)**2)


half_c1 = dblquad(wall_kernel, c, d, a, b)[0]
half_c2 = (dblquad(wall_kernel, d, np.inf, b, c)[0]
           + dblquad(wall_kernel, -np.inf, a, b, c)[0])
ratio1 = (c - b) * (d - a) / ((c - a) * (d - b))
ratio2 = (b - a) * (d - c) / ((c - a) * (d - b))
assert abs(np.exp(-PI * half_c1) - ratio1) < 1e-7
assert abs(np.exp(-PI * half_c2) - ratio2) < 1e-7
A, B, C, D = sp.symbols("A B C D")
assert sp.expand((C-B)*(D-A) + (B-A)*(D-C) - (C-A)*(D-B)) == 0


# ---- Irregular shell: Laplace equation solved without a conformal map ----
def shell(t):
    return (1 + 0.12*np.cos(2*t) + 0.05*np.sin(3*t)) * np.exp(1j*t)


def irregular_cross(start, end, receive_start, receive_end):
    """Drive one arc; return cross-capacitance and boundary residual."""
    z_start, z_end = shell(start), shell(end)

    def jump_part(z):
        # analytic inside; its real part carries the boundary jumps
        return -1j / PI * (np.log(1 - z/z_end) - np.log(1 - z/z_start))

    def powers(z):
        return (np.atleast_1d(z)[:, None] / 1.2)**np.arange(61)

    t = 2 * PI * (np.arange(1200) + 0.5) / 1200
    z = shell(t)
    target = ((t > start) & (t < end)) - jump_part(z).real
    p = powers(z)
    matrix = np.hstack([p.real, -p.imag[:, 1:]])
    coef = np.linalg.lstsq(matrix, target, rcond=None)[0]
    residual = np.max(np.abs(matrix @ coef - target))
    series = coef[:61].astype(complex)
    series[1:] += 1j * coef[61:]

    def psi(angle):
        point = shell(angle)
        return (powers(point) @ series)[0].imag + jump_part(point).imag

    return -(psi(receive_end) - psi(receive_start)), residual


slits = (0.3, 1.5, 3.4, 4.9)
irr_c1, res1 = irregular_cross(slits[0], slits[1], slits[2], slits[3])
irr_c2, res2 = irregular_cross(slits[1], slits[2], slits[3], slits[0])
irr_sum = theorem_sum(irr_c1, irr_c2)
assert max(res1, res2) < 1e-7
assert abs(irr_sum - 1) < 1e-6


# ---- Rectangle with slits at its corners ----
def plates(width, gap):
    """Fourier sum: opposite walls of given width, a distance gap apart."""
    m = np.arange(1, 40, 2)
    return np.sum(8 / (PI * m * np.sinh(m * PI * gap / width)))


width, height, length = 21.0, 20.0, 200.0
c_tb = plates(width, height)          # top-bottom pair
c_lr = plates(height, width)          # left-right pair
rect_sum = theorem_sum(c_tb, c_lr)
assert abs(rect_sum - 1) < 1e-12
for aspect in (0.6, 1.7):
    assert abs(theorem_sum(plates(aspect, 1), plates(1, aspect)) - 1) < 1e-12

# The map of the rectangle places the corners at -1/q, -1, 1, 1/q.
modulus2 = brentq(lambda m: 2*ellipk(m)/ellipkm1(m) - width/height,
                  1e-12, 1 - 1e-12, xtol=1e-15)
q = np.sqrt(modulus2)
assert abs(np.exp(-PI*c_tb) - ((1-q)/(1+q))**2) < 1e-10
assert abs(np.exp(-PI*c_lr) - 4*q/(1+q)**2) < 1e-10

c_equal = np.log(2) / PI
assert abs(plates(1, 1) - c_equal) < 1e-12
mean = (c_tb + c_lr) / 2
imbalance = (c_tb - c_lr) / c_equal
mean_shift = mean / c_equal - 1
quadratic_shift = np.log(2) / 8 * imbalance**2
exact_mean = np.log(2 * np.cosh(PI * (c_tb - c_lr) / 2)) / PI
assert abs(mean - exact_mean) < 1e-12
assert abs(quadratic_shift / mean_shift - 1) < 0.01


# ---- Finite differences for fillings and slots ----
def fd_cross(label, eps_cell):
    """Cross-capacitances of labelled electrodes; label 0 is the space between."""
    ny, nx = label.shape
    index = np.arange(ny * nx).reshape(ny, nx)
    pad = np.pad(eps_cell, 1)
    horizontal = 0.5 * (pad[:-1, 1:-1] + pad[1:, 1:-1])
    vertical = 0.5 * (pad[1:-1, :-1] + pad[1:-1, 1:])
    i = np.concatenate([index[:, :-1].ravel(), index[:-1].ravel()])
    j = np.concatenate([index[:, 1:].ravel(), index[1:].ravel()])
    w = np.concatenate([horizontal.ravel(), vertical.ravel()])
    links = coo_matrix((w, (i, j)), shape=(ny*nx, ny*nx)).tocsr()
    links = links + links.T
    lap = (diags(np.asarray(links.sum(axis=1)).ravel()) - links).tocsr()
    flat = label.ravel()
    drive = (flat[:, None] == np.arange(1, label.max() + 1)).astype(float)
    free = np.flatnonzero(flat == 0)
    rows = lap[free]
    solver = splu(rows[:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options={"SymmetricMode": True})
    potential = drive.copy()
    potential[free] = solver.solve(-(rows @ drive))
    return -(drive.T @ (lap @ potential))


k_fill = 2.7
cells = 4
box = np.zeros((int(height)*cells + 1, int(width)*cells + 1), dtype=int)
box[:, 0], box[:, -1] = 3, 4
box[0], box[-1] = 2, 1
medium = np.ones((box.shape[0] - 1, box.shape[1] - 1))
fd_empty = fd_cross(box, medium)
medium[:medium.shape[0] // 2] = k_fill
fd_half = fd_cross(box, medium)
assert abs(fd_empty[0, 1] / c_tb - 1) < 5e-3
assert abs(fd_empty[2, 3] / c_lr - 1) < 5e-3
factor_tb = fd_half[0, 1] / fd_empty[0, 1]
factor_lr = fd_half[2, 3] / fd_empty[2, 3]
assert abs(factor_tb - 2*k_fill/(1 + k_fill)) < 1e-8
assert abs(factor_lr - (1 + k_fill)/2) < 1e-8


def apparent_k(c_first, c_second):
    return brentq(lambda k: theorem_sum(c_first, c_second, k) - 1, 0.1, 50)


k_uniform = apparent_k(k_fill * c_tb, k_fill * c_lr)
k_half = apparent_k(factor_tb * c_tb, factor_lr * c_lr)
assert abs(k_uniform - k_fill) < 1e-9

slot_width = 1


def slotted(depth, per_mm):
    """Corner slots run sideways to end walls joined to an outer shield."""
    ny = int(height) * per_mm + 1
    nx = (int(width) + 2 * depth) * per_mm + 1
    s, t = slot_width * per_mm, depth * per_mm
    label = np.zeros((ny, nx), dtype=int)
    label[1:-1, 0], label[1:-1, -1] = 5, 6
    label[s:ny-s, :t+1] = 3
    label[s:ny-s, nx-1-t:] = 4
    label[0], label[-1] = 2, 1
    cross = fd_cross(label, np.ones((ny - 1, nx - 1)))
    closed = cross[2, 3] + cross[4, 3] + cross[2, 5] + cross[4, 5]
    return cross[0, 1], closed, 1 - cross[2, 3] / closed


slots = {depth: slotted(depth, 12) for depth in (1, 2, 3)}
coarse_leak = slotted(3, 6)[2]
leak = {depth: values[2] for depth, values in slots.items()}
slot_sum = theorem_sum(slots[3][0], slots[3][1])
decay = leak[2] / leak[3]
assert abs(slot_sum - 1) < 5e-3       # finite mesh
assert abs(decay / np.exp(PI / slot_width) - 1) < 0.05   # finite mesh
assert 0 < leak[3] < 1e-4


# ---- Grounded end plates: three-dimensional Fourier sum ----
def box_total(wide, gap, long):
    """Total capacitance divided by eps0, in mm."""
    m = np.arange(1, 40, 2)[:, None]
    n = np.arange(1, 1000, 2)[None, :]
    g = PI * np.sqrt((m / wide)**2 + (n / long)**2)
    return np.sum(64*wide*long*g / (PI**4 * m**2 * n**2 * np.sinh(g*gap)))


end_loss_tb = 1 - box_total(width, height, length) / (c_tb * length)
end_loss_lr = 1 - box_total(height, width, length) / (c_lr * length)
extra = 100.0
diff_tb = (box_total(width, height, length + extra)
           - box_total(width, height, length)) / extra
diff_lr = (box_total(height, width, length + extra)
           - box_total(height, width, length)) / extra
assert abs(diff_tb / c_tb - 1) < 1e-9
assert abs(diff_lr / c_lr - 1) < 1e-9
assert 0 < end_loss_tb < 0.5 and 0 < end_loss_lr < 0.5

air_excess = 6e-4                     # rough k-1 of air at room conditions
expansion = 2e-5                      # rough metal expansion per kelvin
total_pf = c_tb * PF_PER_M * length * 1e-3

print(f"eps0 = {PF_PER_M:.6f} pF/m")
print(f"Equal-pair value C0 = {c_equal*PF_PER_M:.6f} pF/m")
print("HALF-PLANE TEST")
print(f"slits a, b, c, d = {a}, {b}, {c}, {d} (dimensionless)")
print(f"C1/eps0, C2/eps0 by quadrature = {half_c1:.6f}, {half_c2:.6f}")
print(f"the two exponentials = {ratio1:.6f}, {ratio2:.6f}")
print("IRREGULAR SHELL TEST")
print("r(t) = 1 + 0.12 cos 2t + 0.05 sin 3t (dimensionless)")
print("slit angles =", slits, "rad")
print(f"C1 = {irr_c1*PF_PER_M:.6f} pF/m")
print(f"C2 = {irr_c2*PF_PER_M:.6f} pF/m")
print(f"two exponentials = {np.exp(-PI*irr_c1):.6f}, {np.exp(-PI*irr_c2):.6f}")
print(f"sum minus 1 = {irr_sum-1:.1e}")
print(f"largest boundary error = {max(res1, res2):.1e} of drive voltage")
print("RECTANGULAR CELL")
print(f"width, height, length = {width:g}, {height:g}, {length:g} mm")
print(f"C top-bottom = {c_tb*PF_PER_M:.6f} pF/m")
print(f"C left-right = {c_lr*PF_PER_M:.6f} pF/m")
print(f"two exponentials = {np.exp(-PI*c_tb):.6f}, {np.exp(-PI*c_lr):.6f}")
print(f"sum minus 1 = {rect_sum-1:.1e}")
print(f"mean C = {mean*PF_PER_M:.6f} pF/m")
print(f"(C top-bottom - C left-right)/C0 = {imbalance:.5f}")
print(f"mean/C0 - 1 = {100*mean_shift:.4f} %")
print(f"quadratic estimate of it = {100*quadratic_shift:.4f} %")
print(f"top-bottom C times length = {total_pf:.5f} pF")
print("LOW-K FILLING")
print(f"k of filling (rough typical) = {k_fill}")
print(f"filled C top-bottom = {k_fill*c_tb*PF_PER_M:.5f} pF/m")
print(f"filled C left-right = {k_fill*c_lr*PF_PER_M:.5f} pF/m")
print(f"k recovered, uniform filling = {k_uniform:.6f}")
print(f"half filled: top-bottom factor = {factor_tb:.5f}")
print(f"half filled: left-right factor = {factor_lr:.5f}")
print(f"half filled: apparent k = {k_half:.5f}")
print("NEGLECTED EFFECTS")
print(f"end-plate loss, top-bottom = {100*end_loss_tb:.3f} %")
print(f"end-plate loss, left-right = {100*end_loss_lr:.3f} %")
print(f"added length for subtraction = {extra:g} mm")
print(f"error after subtraction, top-bottom = {diff_tb/c_tb-1:.1e}")
print(f"error after subtraction, left-right = {diff_lr/c_lr-1:.1e}")
print(f"slot width = {slot_width} mm")
for depth in (1, 2, 3):
    print(f"left-right leakage, slot depth {depth} mm = {leak[depth]:.3e}")
print(f"leakage ratio, 2 mm to 3 mm = {decay:.2f}")
print(f"exp(pi) = {np.exp(PI):.2f}")
print(f"3 mm leakage on mesh twice as coarse = {coarse_leak:.3e}")
print(f"mesh shift of 3 mm leakage = {100*(leak[3]/coarse_leak-1):.1f} %")
print(f"slotted shape, ends closed: sum minus 1 = {slot_sum-1:.1e}")
print(f"air instead of vacuum (rough) = {100*air_excess:.2f} %")
print(f"length expansion (rough) = {100*expansion:.3f} % per K")
print("ALL CHECKS PASSED")
```

Printed output:

```
eps0 = 8.854188 pF/m
Equal-pair value C0 = 1.953549 pF/m
HALF-PLANE TEST
slits a, b, c, d = -1.3, -0.2, 0.9, 2.5 (dimensionless)
C1/eps0, C2/eps0 by quadrature = 0.111853, 0.387191
the two exponentials = 0.703704, 0.296296
IRREGULAR SHELL TEST
r(t) = 1 + 0.12 cos 2t + 0.05 sin 3t (dimensionless)
slit angles = (0.3, 1.5, 3.4, 4.9) rad
C1 = 1.505139 pF/m
C2 = 2.487055 pF/m
two exponentials = 0.586229, 0.413771
sum minus 1 = 2.0e-10
largest boundary error = 9.8e-10 of drive voltage
RECTANGULAR CELL
width, height, length = 21, 20, 200 mm
C top-bottom = 2.270765 pF/m
C left-right = 1.668452 pF/m
two exponentials = 0.446775, 0.553225
sum minus 1 = -2.2e-16
mean C = 1.969608 pF/m
(C top-bottom - C left-right)/C0 = 0.30832
mean/C0 - 1 = 0.8221 %
quadratic estimate of it = 0.8236 %
top-bottom C times length = 0.45415 pF
LOW-K FILLING
k of filling (rough typical) = 2.7
filled C top-bottom = 6.13107 pF/m
filled C left-right = 4.50482 pF/m
k recovered, uniform filling = 2.700000
half filled: top-bottom factor = 1.45946
half filled: left-right factor = 1.85000
half filled: apparent k = 1.63751
NEGLECTED EFFECTS
end-plate loss, top-bottom = 7.330 %
end-plate loss, left-right = 7.498 %
added length for subtraction = 100 mm
error after subtraction, top-bottom = 4.4e-16
error after subtraction, left-right = 4.4e-16
slot width = 1 mm
left-right leakage, slot depth 1 mm = 9.320e-04
left-right leakage, slot depth 2 mm = 4.101e-05
left-right leakage, slot depth 3 mm = 1.804e-06
leakage ratio, 2 mm to 3 mm = 22.73
exp(pi) = 23.14
3 mm leakage on mesh twice as coarse = 2.000e-06
mesh shift of 3 mm leakage = -9.8 %
slotted shape, ends closed: sum minus 1 = -2.0e-05
air instead of vacuum (rough) = 0.06 %
length expansion (rough) = 0.002 % per K
ALL CHECKS PASSED
```
